# Same-sublattice density matrix of an ionic chain: exponential decay and prefactor: a numerical check

```python
"""
Result under test: in a half-filled chain with site energies +D (A), -D (B) and
hopping t, the projector P on the filled band between two A atoms n cells apart
tends to  -(-1)^n (1/2) sqrt(tanh(q/2)/(pi n)) exp(-q n),
where q, given by sinh(q/2) = D/(2|t|), is the complex-band decay per cell at mid-gap.
The leading relative correction is -coth(q)/(8 n).  B atoms: opposite sign.
Symbols: a = cell length (two atoms), kappa = q/a, E = energy from mid-gap.
Energies in eV, lengths in nm, P per spin.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

# ---------- inputs (rough typical values, GaAs regime) ----------
gap, mass_ratio, a = 1.4, 0.07, 0.28
D = gap / 2
hbar2_over_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2
t = np.sqrt(hbar2_over_m0 * D / mass_ratio) / a


def decay_per_cell(E, D, t):
    """Complex-band decay per cell at real energy E inside the gap."""
    return 2 * np.arcsinh(np.sqrt(D**2 - E**2) / (2 * abs(t)))


def asymptote(n, D, t):
    q = decay_per_cell(0.0, D, t)
    return -(-1.0)**n * 0.5 * np.sqrt(np.tanh(q / 2) / (np.pi * n)) * np.exp(-q * n)


def chain(cells, D, t, second=0.0, field=0.0, ring=True):
    """Real-space Hamiltonian, atoms ordered A B A B ..."""
    size = 2 * cells
    x = (np.arange(size) - (size - 1) / 2) * a / 2
    H = np.diag(D * (-1.0)**np.arange(size) + field * x)
    for i in range(size):
        for step, hop in ((1, t), (2, second)):
            if ring or i + step < size:
                j = (i + step) % size
                H[i, j] += hop
                H[j, i] += hop
    return H


def filled_projector(H):
    levels, states = np.linalg.eigh(H)
    half = len(levels) // 2
    occupied = states[:, :half]
    return occupied @ occupied.T, levels[half] - levels[half - 1]


q = decay_per_cell(0.0, D, t)
kappa = q / a

# ---------- band-edge mass by finite difference of the numerical band ----------
def upper_band(k):
    h = 2 * t * np.cos(k * a / 2)
    return np.linalg.eigvalsh(np.array([[D, h], [h, -D]]))[1]

dk = 1e-2
k0 = np.pi / a
curvature = (upper_band(k0 + dk) - 2 * upper_band(k0) + upper_band(k0 - dk)) / dk**2
mass_numeric = hbar2_over_m0 / curvature
assert abs(mass_numeric / mass_ratio - 1) < 1e-3

# ---------- complex band from the site-by-site transfer matrix ----------
def transfer_decay(E, D, t):
    step_A = np.array([[(E - D) / t, -1.0], [1.0, 0.0]])
    step_B = np.array([[(E + D) / t, -1.0], [1.0, 0.0]])
    return np.log(np.max(np.abs(np.linalg.eigvals(step_B @ step_A))))

energies = np.linspace(-0.95 * D, 0.95 * D, 39)
decays = np.array([transfer_decay(E, D, t) for E in energies])
assert np.allclose(decays, decay_per_cell(energies, D, t), rtol=1e-9)
assert np.argmax(decays) == 19 and abs(energies[19]) < 1e-12

# ---------- projector from diagonalization of a ring ----------
cells = 300
H_ring = chain(cells, D, t)
P_ring, ring_gap = filled_projector(H_ring)
assert abs(ring_gap - gap) < 1e-9
P_A = P_ring[0, 0::2]
P_B = P_ring[1, 1::2]
assert np.allclose(P_A[1:41], -P_B[1:41], rtol=1e-6, atol=1e-13)

# exact series against diagonalization
m = np.arange(1, 700)
c = np.concatenate(([1.0], np.cumprod((2 * m - 1) / (2 * m))))
def series(n):
    j = np.arange(600)
    total = np.sum(c[j] * c[j + n] * np.exp(-q * (2 * j + n)))
    return -(-1.0)**n * D / (2 * abs(t)) * np.exp(-q / 2) * total
for n in range(1, 41):
    assert abs(series(n) / P_A[n] - 1) < 1e-6

# equal second-neighbour hopping on both sublattices leaves P unchanged
P_second, gap_second = filled_projector(chain(cells, D, t, second=0.1))
assert gap_second > 0.5 and np.max(np.abs(P_second - P_ring)) < 1e-10

# ---------- Green function on the imaginary energy axis ----------
def decay_imag(y):
    return 2 * np.arcsinh(np.sqrt(D**2 + y**2) / (2 * abs(t)))

def green_AA(n, y):
    s = decay_imag(y)
    return -(-1.0)**n * (D + 1j * y) * np.exp(-n * s) / (2 * t**2 * np.sinh(s))

y_test = 0.4
source = np.zeros(2 * cells, dtype=complex)
source[0] = 1.0
column = np.linalg.solve(1j * y_test * np.eye(2 * cells) - H_ring, source)
for n in (1, 6, 15):
    assert abs(column[2 * n] / green_AA(n, y_test) - 1) < 1e-8
for n in (5, 10, 20):
    integral = quad(lambda y: green_AA(n, y).real, 0, np.inf,
                    epsabs=1e-13, epsrel=1e-10, limit=200)[0] / np.pi
    assert abs(integral / P_A[n] - 1) < 1e-6
y_small = 0.02
quadratic = (decay_imag(y_small) - q) * 2 * t**2 * np.sinh(q) / y_small**2
assert abs(quadratic - 1) < 2e-3

# ---------- long distance: high-precision Brillouin-zone sum, free fit ----------
mp.mp.dps = 60
def precise_P(distances, D, t, points=1200):
    D, t = mp.mpf(float(D)), mp.mpf(float(t))
    angles = [2 * mp.pi * j / points for j in range(points)]
    inverse_E = [1 / mp.sqrt(D**2 + 4 * t**2 * mp.cos(x / 2)**2) for x in angles]
    return [-D / 2 * mp.fsum(mp.cos(n * x) * w for x, w in zip(angles, inverse_E))
            / points for n in distances]

def free_fit(distances, D, t):
    """Solve ln|P| = const - rate*n - power*ln(n) through three distances."""
    values = precise_P(distances, D, t)
    logs = np.array([float(mp.log(abs(v))) for v in values])
    matrix = np.array([[1.0, -n, -np.log(n)] for n in distances])
    _, rate, power = np.linalg.solve(matrix, logs)
    n = distances[-1]
    ratio = float(values[-1] / mp.mpf(float(asymptote(n, D, t))))
    decay = decay_per_cell(0.0, D, t)
    correction = (1 - ratio) * 8 * n * np.tanh(decay)
    return rate, power, ratio, correction

fits = []
for distances, D_fit, t_fit in (((200, 300, 400), D, t), ((50, 75, 100), 1.0, 1.0)):
    rate, power, ratio, correction = free_fit(distances, D_fit, t_fit)
    assert abs(rate - transfer_decay(0.0, D_fit, t_fit)) < 2e-4
    assert abs(power - 0.5) < 0.01
    assert abs(correction - 1) < 0.03
    fits.append((distances, D_fit, t_fit, rate, power, ratio, correction))

# ---------- sizes of neglected effects ----------
theta = 2 * np.pi * np.arange(4000) / 4000
def zone_P(n, mu=0.0, temperature=None, unequal=0.0):
    site = D + 2 * unequal * (1 + np.cos(theta))
    E = np.sqrt(site**2 + 4 * t**2 * np.cos(theta / 2)**2)
    if temperature is None:
        upper, lower = 0.0, 1.0
    else:
        kT = const.k * temperature / const.e
        upper, lower = expit((mu - E) / kT), expit((mu + E) / kT)
    weight = 0.5 * (1 + site / E) * upper + 0.5 * (1 - site / E) * lower
    return np.mean(np.cos(n * theta) * weight)

assert abs(zone_P(20) / P_A[20] - 1) < 1e-8
field_MV_cm = 0.1
field = field_MV_cm * 0.1                       # V/nm
open_cells = 160
P_zero, _ = filled_projector(chain(open_cells, D, t, ring=False))
P_field, field_gap = filled_projector(chain(open_cells, D, t, field=field, ring=False))
assert field_gap > 0.1
def centred(P, n):
    left = open_cells // 2 - n // 2
    return P[2 * left, 2 * (left + n)]
assert abs(centred(P_zero, 20) / P_A[20] - 1) < 1e-3
tunnel_exponent = 2 * quad(lambda E: decay_per_cell(E, D, t) / a, -D, D)[0] / field
heavy_mass = 0.5
heavy_kappa = np.sqrt(2 * heavy_mass * D / hbar2_over_m0)
unequal = 0.3

# ---------- printed numbers ----------
print(f"gap 2D = {gap:.2f} eV, D = {D:.2f} eV, cell a = {a:.2f} nm")
print(f"band-edge mass: input {mass_ratio:.3f} m0, from band {mass_numeric:.4f} m0")
print(f"hopping t = {t:.4f} eV")
print(f"mid-gap decay q = {q:.5f} per cell, kappa = {kappa:.4f} 1/nm")
print(f"decay length of P: {1/kappa:.3f} nm; of |P|^2: {0.5/kappa:.3f} nm")
print(f"correction scale coth(q)/8 = {1/np.tanh(q)/8:.3f} cells")
print(f"occupation per spin: A {P_A[0]:.4f}, B {P_B[0]:.4f}")
for fraction in (0.0, 0.5, 0.9):
    print(f"kappa at E = {fraction*D:.2f} eV from mid-gap: "
          f"{transfer_decay(fraction*D, D, t)/a:.4f} 1/nm")
print("n, R (nm), P_AA diagonalized, asymptote, ratio, 1-coth(q)/(8n)")
for n in (2, 5, 10, 20, 40):
    lead = asymptote(n, D, t)
    print(f"{n:3d} {n*a:6.2f} {P_A[n]: .5e} {lead: .5e} {P_A[n]/lead:.4f} "
          f"{1-1/np.tanh(q)/(8*n):.4f}")
for distances, D_fit, t_fit, rate, power, ratio, correction in fits:
    print(f"free fit, D = {D_fit:.2f} eV, t = {t_fit:.4f} eV, n = {distances}:")
    print(f"  rate {rate:.5f} per cell (complex band "
          f"{transfer_decay(0.0, D_fit, t_fit):.5f}), power {power:.4f}")
    print(f"  P/asymptote at last n: {ratio:.6f}; "
          f"1/n correction, found/derived: {correction:.4f}")
print("relative change of P_AA by neglected effects, n = 10, 20, 40:")
for mu in (0.0, 0.5, 0.75):
    changes = [zone_P(n, mu, 300.0) / zone_P(n) - 1 for n in (10, 20, 40)]
    print(f"  300 K, Fermi level {mu:.2f} eV above mid-gap: "
          + ", ".join(f"{x:.2e}" for x in changes))
changes = [zone_P(n, unequal=unequal) / zone_P(n) - 1 for n in (10, 20, 40)]
print(f"  second-neighbour hopping +/-{unequal:.1f} eV on A/B, site energies shifted to keep the gap: "
      + ", ".join(f"{x:.2e}" for x in changes))
changes = [centred(P_field, n) / centred(P_zero, n) - 1 for n in (10, 20, 40)]
print(f"  field {field_MV_cm:.1f} MV/cm: " + ", ".join(f"{x:.2e}" for x in changes))
print(f"field drop over 1/kappa: {field/kappa:.4f} eV")
print(f"interband tunnelling exponent at this field: {tunnel_exponent:.1f}")
print(f"heavy-hole one-band estimate, mass {heavy_mass:.1f} m0: "
      f"kappa = {heavy_kappa:.2f} 1/nm")
print("all good")
```

Output:

```
gap 2D = 1.40 eV, D = 0.70 eV, cell a = 0.28 nm
band-edge mass: input 0.070 m0, from band 0.0700 m0
hopping t = 3.1176 eV
mid-gap decay q = 0.22406 per cell, kappa = 0.8002 1/nm
decay length of P: 1.250 nm; of |P|^2: 0.625 nm
correction scale coth(q)/8 = 0.567 cells
occupation per spin: A 0.3726, B 0.6274
kappa at E = 0.00 eV from mid-gap: 0.8002 1/nm
kappa at E = 0.35 eV from mid-gap: 0.6934 1/nm
kappa at E = 0.63 eV from mid-gap: 0.3494 1/nm
n, R (nm), P_AA diagonalized, asymptote, ratio, 1-coth(q)/(8n)
  2   0.56 -3.58714e-02 -4.25624e-02 0.8428 0.7164
  5   1.40  1.26156e-02  1.37444e-02 0.9179 0.8866
 10   2.80 -3.02135e-03 -3.17003e-03 0.9531 0.9433
 20   5.60 -2.32396e-04 -2.38480e-04 0.9745 0.9716
 40  11.20 -1.88315e-06 -1.90873e-06 0.9866 0.9858
free fit, D = 0.70 eV, t = 3.1176 eV, n = (200, 300, 400):
  rate 0.22407 per cell (complex band 0.22406), power 0.4961
  P/asymptote at last n: 0.998591; 1/n correction, found/derived: 0.9940
free fit, D = 1.00 eV, t = 1.0000 eV, n = (50, 75, 100):
  rate 0.96246 per cell (complex band 0.96242), power 0.4953
  P/asymptote at last n: 0.998329; 1/n correction, found/derived: 0.9962
relative change of P_AA by neglected effects, n = 10, 20, 40:
  300 K, Fermi level 0.00 eV above mid-gap: -8.98e-12, -8.80e-11, -3.62e-09
  300 K, Fermi level 0.50 eV above mid-gap: -2.27e-03, -2.21e-02, -8.91e-01
  300 K, Fermi level 0.75 eV above mid-gap: -6.83e+00, -4.74e+01, 7.34e+02
  second-neighbour hopping +/-0.3 eV on A/B, site energies shifted to keep the gap: 2.62e-03, 5.72e-02, 1.63e-01
  field 0.1 MV/cm: -9.65e-05, 5.25e-04, 7.45e-03
field drop over 1/kappa: 0.0125 eV
interband tunnelling exponent at this field: 176.1
heavy-hole one-band estimate, mass 0.5 m0: kappa = 3.03 1/nm
all good
```
